\section*{Donor Ionization in Thin Silicon Nanowires: Air Versus a Metal Gate}

\section{The error made by using the bulk donor level}

An estimate that uses the ionization energy and the density of states of a one-valley model of bulk silicon predicts that a silicon wire of 3 nm radius, doped to $10^{17}\,\mathrm{cm^{-3}}$ at 300 K, has about 88\% of its donors ionized. For the same wire, bare and in air, with its donors on the axis, the model below gives about 2\%. The predicted carrier density is then too high by a factor of about forty, or about 25 if the donors are spread evenly over the cross-section. With 1 nm of SiO$_2$ and a surrounding metal gate, the same model gives 84\%. The donor, the silicon and the radius are unchanged; what differs is the field outside the silicon.

The quantity at issue is the equilibrium ionization energy
\begin{equation}
E_I=E_{\rm edge}-E_{\rm donor},
\end{equation}
where $E_{\rm edge}$ is the lowest subband edge of the wire without the donor and $E_{\rm donor}$ is the lowest level with it. It is not an ionization rate. A gate bias moves the Fermi level relative to these energies and is not part of $E_I$.

The model has a donor on the axis of a long cylinder of radius $R$ and relative permittivity $\epsilon_w$, in surroundings of permittivity $\epsilon_s$. The electron has one valley, an isotropic mass $m$ and a hard wall at $R$. There is no field along the wire. I write $C=e^2/(4\pi\varepsilon_0)=1.44$ eV nm.

\section{Why air strengthens the binding}

\subsection{The donor potential}

In uniform silicon the attraction is $-C/(\epsilon_w r)$. The surface adds the potential of its polarization charge, so that inside the wire
\begin{equation}
V(\rho,z)=-\frac{C}{\epsilon_w}\left[\frac1r+W(\rho,z)\right].
\end{equation}
To find $W$, use the expansion
\begin{equation}
\frac1r=\frac2\pi\int_0^\infty dk\,\cos(kz)\,K_0(k\rho).
\end{equation}
For each $k$ the surface can add only the solution of Laplace's equation that is regular on the axis:
\begin{equation}
W=\frac2\pi\int_0^\infty dk\,\cos(kz)\,A(k)\,I_0(k\rho).
\end{equation}
Let the outer solution be $BF(\rho)$ and define $g=-F'(R)/[kF(R)]$. With all Bessel functions taken at $x=kR$, continuity of the potential and of the normal displacement gives
\begin{align}
K_0+AI_0&=BF(R),\\
\epsilon_w(-K_1+AI_1)&=-\epsilon_s g\,BF(R).
\end{align}
Inserting the first line in the second and collecting $A$,
\begin{equation}
A=\frac{\epsilon_wK_1-\epsilon_s g K_0}{\epsilon_wI_1+\epsilon_s g I_0}.
\label{A}
\end{equation}
Without a gate the outer solution must decay, so $F=K_0(k\rho)$ and $g=K_1/K_0$. Multiplying numerator and denominator by $K_0$,
\begin{equation}
A=\frac{(\epsilon_w-\epsilon_s)K_0K_1}{\epsilon_wI_1K_0+\epsilon_sI_0K_1}.
\end{equation}
This is positive when $\epsilon_w>\epsilon_s$: the polarization charge on the surface has the donor's sign and attracts the electron further.

\subsection{Silicon stops screening at a distance}

Large $z$ is governed by small $x$, where $K_1\simeq1/x$, $I_1\simeq x/2$ and $I_0\simeq1$. Then
\begin{equation}
A\simeq\frac{(\epsilon_w-\epsilon_s)K_0}{\epsilon_s+\epsilon_wx^2K_0/2}
\;\longrightarrow\;\left(\frac{\epsilon_w}{\epsilon_s}-1\right)K_0(kR).
\end{equation}
The expansion of $1/r$, taken at $\rho=R$, turns $K_0(kR)$ into $1/\sqrt{z^2+R^2}\simeq1/|z|$. On the axis,
\begin{equation}
V\to-\frac{C}{\epsilon_w|z|}\left[1+\frac{\epsilon_w}{\epsilon_s}-1\right]=-\frac{C}{\epsilon_s|z|}.
\end{equation}
At large distance nearly all the field lines run through the surroundings, and the permittivity of silicon drops out.

The approach to this limit is from the strong side. Define an effective permittivity by $V=-C/(\epsilon_{\rm eff}z)$. For $R=3$ nm in air it is 4.18 at 1 nm, 0.94 at 10 nm, 0.95 at 100 nm and 0.99 at 300 nm. Values below one follow from the next term in $x$:
\begin{equation}
\frac{K_0+A}{\epsilon_w}\simeq\frac{K_0}{\epsilon_s}-\frac{\epsilon_w-\epsilon_s}{2\epsilon_s^2}\,x^2K_0^2 .
\end{equation}
A product in $k$ is a convolution in $z$, so $K_0^2$ transforms into half the convolution of $1/\sqrt{z^2+R^2}$ with itself. Each of its two peaks contributes $2\ln(z/R)/z$ to leading logarithm, and half their sum is $2\ln(z/R)/z$. The factor $-x^2$ acts as $R^2d^2/dz^2$ and gives $4R^2\ln(z/R)/z^3$. The attraction therefore exceeds the vacuum value by the relative amount
\begin{equation}
2\left(\frac{\epsilon_w}{\epsilon_s}-1\right)\frac{R^2}{z^2}\ln\frac zR .
\end{equation}
At 100 nm this is 7\%, against the computed 5.8\%; keeping the constants beside the logarithm, which replaces $\ln(z/R)$ by $\ln(2z/R)-\tfrac32$, gives 5.2\%, and terms of higher order in $R/z$ supply the rest (at 300 nm the form with constants gives 0.81\% against 0.83\%). Physically, the wire guides some flux along itself.

\subsection{Why the electron's own image does not undo the effect}

The electron also polarizes the surface and acquires an energy $\Sigma(\rho)$. Since the polarization grows in proportion to the charge, building up the charge from zero gives a factor $\int_0^1\lambda\,d\lambda=\tfrac12$. On the axis
\begin{equation}
\Sigma(0)=\frac12\frac{C}{\epsilon_w}W(0).
\end{equation}
The donor ion has the same self-energy. The energy of interaction between one charge and the polarization made by the other has no factor one half. For a donor and an electron at the same point the total is therefore
\begin{equation}
\Sigma(0)+\Sigma(0)-\frac{C}{\epsilon_w}W(0)=0,
\end{equation}
as it must be for a neutral object. After separation along the axis the last term is lost and $2\Sigma(0)$ remains. Ionization is costly because it replaces one neutral object by two charges, each with a field in a poorly polarizable medium.

In the Schr\"odinger equation, $\Sigma(\rho)$ appears both with and without the donor. It cancels in $E_I$ except for its small effect on the shape of the wave function. In the example, including it changes $E_I$ from 291.6 to 293.0 meV.

\section{How large the effect is}

\subsection{Bounds and scaling}

Write $D=(C/\epsilon_w)W$ and leave out $\Sigma$ for the moment. Let $H_u$ be the donor Hamiltonian without dielectric mismatch and $H_a=H_u-D$ the one in air, with ground states $u$ and $a$. Using each state as a trial function for the other Hamiltonian,
\begin{align}
E_a&\le\langle u|H_u-D|u\rangle=E_u-\langle D\rangle_u,\\
E_u&\le\langle a|H_a+D|a\rangle=E_a+\langle D\rangle_a .
\end{align}
Both problems have the same subband edge, so the increase of ionization energy is $\Delta E_I=E_u-E_a$ and
\begin{equation}
\langle D\rangle_u\le\Delta E_I\le\langle D\rangle_a .
\end{equation}
In the example the three numbers are 220.4, 220.9 and 221.3 meV. The dielectric shift is thus the mean image attraction, almost without any change of the orbit.

This mean is close to the value at the donor. The sources of $W$ lie on the surface, so $W$ is harmonic inside the wire, and its average over any sphere centred on the donor and lying inside the wire is $W(0)$. Putting $x=kR$ in the integral,
\begin{equation}
W(0)=\frac{2}{\pi R}\int_0^\infty A(x)\,dx=\frac{5.44}{R}
\end{equation}
for silicon in air. For $R=3$ nm,
\begin{equation}
D(0)=\frac{1.44}{11.7}\times\frac{5.44}{3}\ \mathrm{eV}=223\ \mathrm{meV}.
\end{equation}
The computed shifts, with $\Sigma$ included, are 330, 222 and 135 meV for radii of 2, 3 and 5 nm. Their products with $R$ are 660, 667 and 675 meV nm, so $0.67\ \mathrm{eV\,nm}/R$ is a good working rule for an on-axis donor in this range.

\subsection{Separating the two causes}

The isotropic mass is $m=3/(1/m_l+2/m_t)=0.258\,m_0$, from the rough values $m_l=0.92\,m_0$ and $m_t=0.19\,m_0$. It gives a bulk donor radius of 2.40 nm and a bulk $E_I$ of 25.7 meV. At fixed mass and $R=3$ nm:
\begin{center}
\begin{tabular}{lcc}
Surroundings & $E_I$ (meV) & Dielectric shift (meV)\\ \hline
No mismatch & 71 & 0\\
Air & 293 & 222\\
Thick SiO$_2$, no gate & 127 & 56\\
1 nm air, then gate & 101 & 30\\
1 nm SiO$_2$, then gate & 59 & $-12$
\end{tabular}
\end{center}
The step from 26 to 71 meV is quantum confinement: the wall holds the electron near the donor even when the permittivity is uniform. The rest is dielectric. Refining the radial basis and the axial mesh, one at a time, moves the air result by at most 0.01 meV, so its uncertainty comes from the model and not from the numerical solution.

\section{Why a close gate weakens the dielectric part}

\subsection{The gate lowers the image attraction}

With a metal at $R_g$ the outer potential must vanish there:
\begin{equation}
F=K_0(k\rho)-qI_0(k\rho),\qquad q=\frac{K_0(kR_g)}{I_0(kR_g)},
\end{equation}
\begin{equation}
g=\frac{K_1+qI_1}{K_0-qI_0}.
\end{equation}
Bringing the gate closer raises $q$, which raises the numerator of $g$ and lowers its denominator. Differentiating Eq.~(\ref{A}) and using $I_0K_1+I_1K_0=1/x$,
\begin{equation}
\frac{\partial A}{\partial g}=-\frac{\epsilon_s\epsilon_w(I_1K_0+I_0K_1)}{(\epsilon_wI_1+\epsilon_sgI_0)^2}
=-\frac{\epsilon_s\epsilon_w}{x(\epsilon_wI_1+\epsilon_sgI_0)^2}<0 .
\end{equation}
At fixed $\epsilon_s$, a closer gate therefore lowers $A$ at every $k$, and with it $W(0)$. The charge induced on the metal is opposite to the donor's and repels the electron, offsetting the attraction of the charge on the silicon surface.

The two can more than balance. With 1 nm of SiO$_2$ the dielectric shift is $-12$ meV: the donor is then screened better than by unlimited silicon. Its $E_I$ of 59 meV still exceeds the bulk value, because the gate does not remove quantum confinement.

\subsection{The long-range attraction becomes short-ranged}

In a wire with a thin shell, the potential far from the donor has the form $J_0(\rho/\lambda)e^{-|z|/\lambda}$ inside. Neglect the axial field in the shell, where the potential then falls logarithmically to zero at the gate. Continuity of the displacement, with $u=R/\lambda$, gives
\begin{equation}
u\frac{J_1(u)}{J_0(u)}=c,\qquad c=\frac{\epsilon_s}{\epsilon_w\ln(R_g/R)} .
\end{equation}
Expand $J_1\simeq(u/2)(1-u^2/8)$ and $J_0\simeq1-u^2/4$. The left side becomes $(u^2/2)(1+u^2/8)$, hence
\begin{equation}
\frac1{u^2}\simeq\frac{1+u^2/8}{2c}\simeq\frac1{2c}+\frac18,
\end{equation}
where $u^2\simeq2c$ was used in the correction. Multiplying by $R^2$,
\begin{equation}
\lambda^2\simeq\frac{\epsilon_wR^2}{2\epsilon_s}\ln\frac{R_g}{R}+\frac{R^2}{8}.
\end{equation}
For 1 nm of SiO$_2$ this is $3.88+1.13=5.01\ \mathrm{nm^2}$, or $\lambda=2.24$ nm. The computed potential between 9 and 15 nm decays with 2.31 nm. For a 1 nm air gap the two lengths are 4.03 and 4.07 nm. At 10 nm from the donor, the attraction is 153 meV in air but 1.2 meV with SiO$_2$ and a gate. An electron leaving the gated donor is free after a few nanometres; in air it still has most of a long Coulomb tail to climb.

\subsection{How close is close?}

For air gaps of 1, 3, 10 and 30 nm, the dielectric shift is 30, 82, 144 and 187 meV, against 222 meV without a gate. Even the distant gate matters, because the unscreened tail reaches it. A metal at distance $R_g\gg R$ changes the potential at the donor by an amount of order $C/(\epsilon_sR_g)$, which is 44 meV at $R_g=33$ nm; the computed reduction is 35 meV. Across air, a gap equal to the wire radius removes 63\% of the shift in this example, and a gap of one third of the radius removes 86\%. The oxide helps by itself: thick SiO$_2$ without metal cuts the shift from 222 to 56 meV.

\section{From ionization energy to ionized fraction}

For nondegenerate electrons in one subband, with $\mu$ measured from its edge,
\begin{equation}
n=2\int_{-\infty}^{\infty}\frac{dk}{2\pi}\,e^{(\mu-\hbar^2k^2/2m)/kT}=\frac2\Lambda e^{\mu/kT},
\quad \Lambda=\sqrt{\frac{2\pi\hbar^2}{mkT}} .
\end{equation}
In the product $kT$, $k$ is Boltzmann's constant; elsewhere it is the wave number. A donor holding one electron has two spin states for each level of binding energy $E_b$, so
\begin{equation}
\frac{N_0}{N_+}=2e^{\mu/kT}Z_b=n\Lambda Z_b,\qquad Z_b=\sum_b e^{E_b/kT}.
\label{occ}
\end{equation}
If the wire is neutral and has $n_D$ donors per length, then $n=fn_D$ and $N_0/N_+=(1-f)/f$. Thus
\begin{equation}
\frac{f^2}{1-f}=y=\frac1{\Lambda n_DZ_b},\qquad f=\frac{-y+\sqrt{y^2+4y}}2 .
\end{equation}
In bulk, $\Lambda n_D$ is replaced by $\Lambda^3N_D$. In the gated wire, neutrality presumes a suitable gate bias.

Here $\Lambda=8.47$ nm and donors are 354 nm apart along the wire, so $1/(\Lambda n_D)=41.8$. With $kT=25.85$ meV and ground levels alone,
\begin{align}
\text{air:}\quad y&=41.8\,e^{-293.0/25.85}=5.0\times10^{-4},& f&=0.022,\\
\text{SiO}_2\text{, gate:}\quad y&=41.8\,e^{-58.5/25.85}=4.3,& f&=0.84 .
\end{align}
The Coulomb tail in air holds 22 axially symmetric levels bound by more than $kT$, but including them lowers $f$ only from 2.2\% to 2.1\%. The bulk value is $f=0.875$. The gated wire comes close to it despite 2.3 times the ionization energy, because the prefactor $1/(\Lambda^3N_D)=16.5$ of the bulk is 2.5 times smaller.

\section{Real devices and what to do}

The example stands for a gate-all-around channel of cylindrical shape; a sheet would need its own calculation. The wire in air is bare silicon, whereas a real one usually carries a native oxide. With 1 to 2 nm of SiO$_2$ between the silicon and the air, the same model gives an $E_I$ of about 264 to 243 meV and an ionized fraction of about 3.6 to 5.4\% for on-axis donors. The bulk estimate is then too high by a factor of about 24 to 16 instead of forty. Of the corrections to $E_I$ estimated here, the largest is the central-cell attraction, which the model leaves out. Phosphorus is bound by roughly 45 meV in bulk, some 19 meV more than in this model. About 4 meV of this excess come from the anisotropic mass and the rest from the central cell. Scaling the whole excess with the electron density at the donor gives about 72 meV in air and 65 meV in the gated wire. These two values are not fully converged: a basis that reproduces the cusp of the wave function at the donor raises each by about 7 meV, to 79 and 72 meV. This is a first-order estimate, and a rough one. With a single valley it lowers the ionized fraction to about 0.4 in the gated wire and 0.79 in bulk. Silicon has several valleys, and the central cell lowers only one combination of them, while free electrons can occupy all. Counting four valleys in the wire and six in bulk gives about 0.6 and 0.86; the wire in air then has only about 0.01. These shifts are on the high side. Without the part due to the mass, and with allowance for the two valleys that lie higher in the wire, they fall to roughly 50 meV, and the gated fraction rises to about 0.7. The near equality found above therefore belongs to the simple donor. The lowering of $E_I$ by the gate is much less affected, since the two wire corrections differ by less than 10 meV.

Other corrections are smaller. The anisotropic mass of the lower valleys in a [100] wire, with the two inverse masses across the wire averaged, gives 287 meV in air and 54 meV with SiO$_2$ and gate; keeping the two masses separate raises these values by about 3 meV, to 290 and 57 meV. Leakage through a 4 eV wall was imitated by enlarging the whole wire by 0.38 nm, which lowers the air value to 263 meV. This overstates the effect: by the rule $0.67\ \mathrm{eV\,nm}/R$, about 25 of the 30 meV come from moving the dielectric surface, which leakage does not do. Moving the donor to $R/2$ raises the image attraction at its site from 223 to 240 meV, but it also takes the donor away from the electron, which the wall keeps near the axis. On balance $E_I$ falls, by about 13 meV in air and 16 meV in the gated wire. For simple donors spread evenly over the cross-section, the ionized fractions from ground levels alone become about 3.5\% in air (about 3.2\% with excited levels) and 92\% in the gated wire. The use of bulk permittivity in so thin a wire was not tested. Surface and interface traps are left out altogether, although $N_DR/2=1.5\times10^{10}$ traps per $\mathrm{cm^2}$ of surface already equal the number of donors. The condition $n=fn_D$, the ionized fractions derived from it and the measures listed below hold only if the trap density is well below the density of ionized donors, counted per area of surface. In the gated wire that is close to the value just given, but in the wire in air, with about 2\% of its donors ionized, it is only about $3\times10^{8}\,\mathrm{cm^{-2}}$.

A field along the wire is more serious. At 0.1 MV/cm the barrier for escape falls by 252 meV in air and 54 meV in the gated wire, nearly the whole of $E_I$ in both. The equilibrium fractions apply to low drain bias and not to a channel carrying such a field.

At $10^{17}\,\mathrm{cm^{-3}}$ a channel 20 nm long contains a donor with a probability of about 6\%. Its electrons then come from the contacts, and neutrality over many donors is the wrong condition. While the electrons are nondegenerate and too few to screen the donor, Eq.~(\ref{occ}) still applies, with $n$ set by gate and contacts and $Z_b$ taken for the actual surroundings, contacts included, and gives the odds that this one donor is neutral. Source and drain regions are doped far more heavily, so that donor orbits overlap and carriers screen; the isolated-donor energies should not be used there.

Within these limits, three measures follow.
\begin{itemize}
\item Assign the donor level by region. A lightly doped segment under a long spacer of low permittivity needs a larger $E_I$ than the same silicon under the gate. In a short spacer the metal at its ends screens the donor. Midway along a 10 nm spacer with the permittivity of SiO$_2$, between two gated sections, $E_I$ is roughly 70 meV instead of 127 meV. Part of this reduction arises because the freed electron can move under the gate, where its own image energy is some 12 to 15 meV lower; here $\Sigma$ does not cancel. For a 5 nm spacer of relative permittivity 7, $E_I$ is practically the gated value.
\item Where dopants must supply carriers, keep the metal much closer than one wire radius, raise the permittivity of the surroundings, or enlarge the radius. The first two reduce the dielectric part; a larger radius reduces both parts. One step alone may not be enough. For simple on-axis donors in the example, a gate across an air gap of one radius gives only about 27\% ionized, a gap of one third of the radius 58\%, and thick SiO$_2$ without a gate 40\%. A radius of 5 nm in air gives about 9\%. These values include excited donor levels and higher subbands.
\item Where these steps are not enough, induce the carriers with a gate or supply them from the contacts, since thermal ionization is then weak.
\end{itemize}
The numerical output below lists the main values for the on-axis donor.

\section*{Numbers as computed}
\begin{verbatim}
Wire radius R: 3.0 nm
Permittivity Si, SiO2: 11.7, 3.9 (relative)
Masses m_l, m_t, isotropic m: 0.920, 0.190, 0.258 m0
kT at 300 K: 25.85 meV
Bulk donor radius: 2.40 nm
Bulk E_I (model): 25.7 meV
Poisson check, largest error: air, gated: 0.03, 0.02 %
Air: image attraction at donor site: 223.2 meV
Air: W(0) times R: 5.442 (pure number)
Air: effective permittivity at z=1,10,100,300 nm: 4.18, 0.94, 0.95, 0.99 
Attraction at z=10 nm: air: 152.86 meV
Attraction at z=10 nm: 1 nm SiO2+gate: 1.21 meV
E_I no mismatch: 70.7 meV
E_I air: 293.0 meV
E_I air without Sigma: 291.6 meV
Dielectric shift in air: 222.2 meV
Shift without Sigma: lower bound, value, upper bound: 220.4, 220.9, 221.3 meV
Gate behind air gap of: 1.0, 3.0, 10.0, 30.0 nm
  E_I: 101.1, 152.8, 215.1, 257.6 meV
  dielectric shift: 30.4, 82.0, 144.4, 186.9 meV
E_I thick SiO2, no gate: 126.6 meV
E_I 1 nm SiO2 + gate: 58.5 meV
Dielectric shift: thick SiO2, 1 nm SiO2+gate: 55.9, -12.2 meV
Decay length, 1 nm air+gate: potential, law: 4.07, 4.03 nm
Decay length, 1 nm SiO2+gate: potential, law: 2.31, 2.24 nm
Radii: 2.0, 3.0, 5.0 nm
  E_I air: 423.9, 293.0, 184.9 meV
  dielectric shift air: 330.0, 222.2, 134.9 meV
Convergence of E_I air: 12 radial functions, 400 z cells: 0.01, 0.00 meV
Donor density: 1e17 cm^-3
Donor spacing along wire: 353.7 nm
Thermal wavelength: 8.47 nm
Ionized, bulk: 87.5 %
Ionized, air: all levels, ground only: 2.12, 2.21 %
Ionized, SiO2+gate: all levels, ground only: 83.8, 83.8 %
Levels bound by more than kT: air, SiO2+gate: 22, 1 
Neglected effects:
  E_I anisotropic mass: air, SiO2+gate: 287.1, 53.6 meV
  Wall penetration length: 0.38 nm
  E_I air with R enlarged by it: 263.1 meV
  Central-cell shift, rough: bulk, air, SiO2+gate: 19, 72, 65 meV
  Image attraction at site, donor at R/2: 239.8 meV
  Barrier lowering at 0.1 MV/cm: air, SiO2+gate: 252.0, 53.6 meV
  Air: energy between neighbouring donors: 4.07 meV
  Degeneracy: donors per thermal wavelength: 0.0239 
  Next subband above the lowest: 145.8 meV
\end{verbatim}
